**Step emission by five like-signed screw dislocations: estimate and simulation**

The program examines the Burton-Cabrera-Frank ratio $s/(1+L/2\pi r_c)$, where $s$ is the number of dislocations, $L$ the length of their row and $r_c$ the critical radius. For $s=5$ and $L=2\pi r_c$ the ratio is 2.5. The program asserts the Archimedean pitch symbolically and requires the simulated frequency of one spiral to agree within 10 percent with that found by shooting. For five dislocations it asserts that the simulated ratio falls as the row lengthens, that two grids agree within 10 percent, and that the estimate is right within a factor of two at $L=2\pi r_c$. The simulated ratio there is 3.01 on the finer grid and 3.23 on the coarser one, so it is not converged to three digits. Further assertions compare the critical radius and island barrier, the diffusion-overlap factor and the thermal wandering of a pinned step with separate numerical calculations. The example uses assumed round parameters for GaN vapour growth and gives 0.75 µm/h for one dislocation and 1.9 µm/h for five within the estimate.

## Program and output

```python
"""
Result under test: the Burton-Cabrera-Frank (BCF) estimate for s like-signed
screw dislocations on a line of length L,
    emission rate / rate of one dislocation = s / (1 + L/(2 pi rc)),
which is 2.5 for s = 5 and L = 2 pi rc.
rc: critical radius; v0: speed of a straight isolated step;
step law: normal speed = v0 (1 - rc * curvature).
The estimate is compared with a direct simulation of the step law, in which
the height phase H winds by 2 pi around each dislocation.
Simulations use rc = 1 and v0 = 1. The example uses nm, eV, s and K.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def bcf_ratio(count, length_over_rc):
    return count / (1 + length_over_rc / (2 * np.pi))


# Archimedean spiral r = a*phi: central curvature from the parametric curve
phi, a, rc_sym = sp.symbols("phi a r_c", positive=True)
x_s, y_s = a * phi * sp.cos(phi), a * phi * sp.sin(phi)
dx_s, dy_s = sp.diff(x_s, phi), sp.diff(y_s, phi)
curvature = ((dx_s * sp.diff(dy_s, phi) - dy_s * sp.diff(dx_s, phi))
             / (dx_s**2 + dy_s**2) ** sp.Rational(3, 2))
central = sp.simplify(curvature.subs(phi, 0))
pitch = sp.solve(sp.Eq(central, 1 / rc_sym), a)[0]
assert sp.simplify(pitch - 2 * rc_sym) == 0
arch_spacing = float(2 * sp.pi * pitch / rc_sym)


# Rigidly rotating spiral: shooting for the angular frequency
def frequency_too_low(omega):
    """True if the step turns fully sideways at a finite radius."""
    def slope(r, y):
        return [(1 - np.sin(y[0]) / r) / np.cos(y[0]) - omega * r]

    def sideways(r, y):
        return y[0] - 1.55

    def backward(r, y):
        return y[0]

    sideways.terminal = True
    backward.terminal = True
    r0 = 1e-3
    sol = solve_ivp(slope, (r0, 20), [r0 / 2], events=(sideways, backward),
                    rtol=1e-8, atol=1e-10)
    return len(sol.t_events[0]) > 0


low, high = 0.2, 0.5
assert frequency_too_low(low) and not frequency_too_low(high)
for _ in range(26):
    middle = 0.5 * (low + high)
    if frequency_too_low(middle):
        low = middle
    else:
        high = middle
omega_one = 0.5 * (low + high)
true_spacing = 2 * np.pi / omega_one


# Direct simulation of the step law for any set of dislocations
def minmod(p, q):
    return (np.maximum(0, np.minimum(p, q))
            + np.minimum(0, np.maximum(p, q)))


def simulate(cell_positions, dx, half_width=11.0, t_end=45.0):
    """Rates of H in two successive late time windows.

    Dislocations lie on the x axis at integer multiples of dx, which are
    cell middles because the nodes lie at half-integer multiples.
    """
    n = int(round(half_width / dx))
    nodes = (np.arange(-n, n) + 0.5) * dx
    X, Y = np.meshgrid(nodes, nodes, indexing="ij")
    wind_x = np.zeros((2 * n - 1, 2 * n))
    wind_y = np.zeros((2 * n, 2 * n - 1))
    for cell in cell_positions:
        angle = np.arctan2(Y, X - cell * dx)
        for total, axis in ((wind_x, 0), (wind_y, 1)):
            jump = np.diff(angle, axis=axis)
            total += (jump + np.pi) % (2 * np.pi) - np.pi
    u = np.zeros((2 * n, 2 * n))
    # zero slope on the outer edges: steps meet the wall at right angles
    ex = np.zeros((2 * n + 1, 2 * n))
    ey = np.zeros((2 * n, 2 * n + 1))
    mx, my = np.zeros_like(ex), np.zeros_like(ey)
    hxy = np.zeros_like(u)
    steps = 6 * int(np.ceil(t_end / (0.2 * dx * dx) / 6))
    dt = t_end / steps
    marks = (4 * steps // 6, 5 * steps // 6, steps)
    inner = slice(n // 2, 2 * n - n // 2)
    means = []
    for step in range(1, steps + 1):
        ex[1:-1] = (u[1:] - u[:-1] + wind_x) / dx
        ey[:, 1:-1] = (u[:, 1:] - u[:, :-1] + wind_y) / dx
        sx = ex[1:] - ex[:-1]
        sy = ey[:, 1:] - ey[:, :-1]
        mx[1:-1] = 0.5 * minmod(sx[:-1], sx[1:])
        my[:, 1:-1] = 0.5 * minmod(sy[:, :-1], sy[:, 1:])
        # upwind gradient: information comes from the higher side
        gx = np.maximum(ex[1:] - mx[1:], -(ex[:-1] + mx[:-1]))
        gy = np.maximum(ey[:, 1:] - my[:, 1:], -(ey[:, :-1] + my[:, :-1]))
        gx = np.maximum(gx, 0)
        gy = np.maximum(gy, 0)
        cx = 0.5 * (ex[1:] + ex[:-1])
        cy = 0.5 * (ey[:, 1:] + ey[:, :-1])
        hxy[:] = 0
        hxy[:, 1:-1] += (cx[:, 2:] - cx[:, :-2]) / (4 * dx)
        hxy[1:-1] += (cy[2:] - cy[:-2]) / (4 * dx)
        cx2, cy2 = cx * cx, cy * cy
        bend = ((sx * cy2 + sy * cx2) / dx - 2 * hxy * cx * cy)
        bend /= cx2 + cy2 + 1e-10
        u += dt * (np.sqrt(gx * gx + gy * gy) + bend)
        if step in marks:
            means.append(u[inner, inner].mean())
    window = dt * steps / 6
    return (means[1] - means[0]) / window, (means[2] - means[1]) / window


def five(gap):
    return [gap * j for j in (-2, -1, 0, 1, 2)]


fine, coarse = np.pi / 12, np.pi / 8
early_one, rate_one = simulate([0], fine)
gaps = (2, 6, 9)
lengths = [4 * gap * fine for gap in gaps]
pairs = [simulate(five(gap), fine) for gap in gaps]
rates = [pair[1] for pair in pairs]
ratios = [rate / rate_one for rate in rates]
coarse_one = simulate([0], coarse)[1]
coarse_ratio = simulate(five(4), coarse)[1] / coarse_one
periods = [5 * 2 * np.pi / rate for rate in rates]
extra_time = (periods[2] - periods[1]) / (lengths[2] - lengths[1])

print("SPIRALS (lengths in rc, times in rc/v0)")
print(f"Archimedean arm spacing: {arch_spacing:.3f} rc")
print(f"accurate arm spacing: {true_spacing:.3f} rc")
print(f"accurate angular frequency: {omega_one:.4f} v0/rc")
print(f"simulated frequency, one dislocation: {rate_one:.4f} v0/rc")
print(f"same on the coarser grid: {coarse_one:.4f} v0/rc")
print("FIVE DISLOCATIONS: rate relative to one")
for length, ratio in zip(lengths, ratios):
    refined = 5 / (1 + 2 * length / true_spacing)
    print(f"L = {length:.3f} rc: BCF {bcf_ratio(5, length):.3f}, "
          f"refined {refined:.3f}, simulated {ratio:.3f}")
print(f"L = 2 pi rc, coarser grid, simulated: {coarse_ratio:.3f}")
print(f"simulated circuit time at L = 2 pi rc: {periods[1]:.2f} rc/v0")
print(f"simulated added circuit time per length: {extra_time:.2f} /v0")

# Grid spacing is about a quarter of rc, hence the ten-percent tolerances.
assert abs(rate_one / omega_one - 1) < 0.10
assert abs(coarse_ratio / ratios[1] - 1) < 0.10
for first, second in [(early_one, rate_one)] + pairs:
    assert abs(first / second - 1) < 0.03
# A longer line emits more slowly; three percent is left for grid error.
assert 5 * 1.03 > ratios[0] > ratios[1] > ratios[2] > 1
# The estimate is asked to be right within a factor of two.
assert 0.5 < ratios[1] / bcf_ratio(5, lengths[1]) < 2

# Example: assumed round parameters for GaN vapour growth
temperature = 1300.0          # K
supersaturation = 0.02
step_energy = 1.0             # eV/nm
step_height = 0.52            # nm
pair_volume = 0.0228          # nm^3 per Ga-N pair
step_speed = 100.0            # nm/s
diffusion_length = 30.0       # nm
shear_modulus = 120e9         # Pa
surface_energy = 2.0          # J/m^2
kT = const.k * temperature / const.e
drive = kT * np.log1p(supersaturation)
rc = step_energy * pair_volume / (step_height * drive)


def island_energy(r):
    return (2 * np.pi * r * step_energy
            - np.pi * r**2 * step_height * drive / pair_volume)


top = minimize_scalar(lambda r: -island_energy(r), bounds=(0.1, 200),
                      method="bounded", options={"xatol": 1e-7})
barrier = np.pi * step_energy * rc
assert abs(top.x / rc - 1) < 1e-5
assert abs(-top.fun / barrier - 1) < 1e-8

line = 2 * np.pi * rc
gap_nm = line / 4
factor = bcf_ratio(5, line / rc)
terrace_one = arch_spacing * rc
terrace_five = terrace_one / factor
to_um_h = 3600 / 1000
growth_one = step_height * step_speed / terrace_one * to_um_h
growth_five = step_height * step_speed / terrace_five * to_um_h


# Diffusion overlap: supply captured by a step, from the diffusion equation
def capture(terrace):
    """Adatoms reaching the edges, relative to an infinitely wide terrace."""
    m = 801
    dz = terrace / (m - 1)
    k2 = (diffusion_length / dz) ** 2
    matrix = (np.diag(np.full(m, 1 + 2 * k2))
              - np.diag(np.full(m - 1, k2), 1)
              - np.diag(np.full(m - 1, k2), -1))
    matrix[0], matrix[-1] = 0, 0
    matrix[0, 0] = matrix[-1, -1] = 1
    source = np.zeros(m)
    source[0] = source[-1] = 1
    deficit = np.linalg.solve(matrix, source)
    area = dz * (deficit.sum() - 0.5 * (deficit[0] + deficit[-1]))
    return area / (2 * diffusion_length)


slow_one = np.tanh(terrace_one / (2 * diffusion_length))
slow_five = np.tanh(terrace_five / (2 * diffusion_length))
assert abs(capture(terrace_one) - slow_one) < 1e-3
assert abs(capture(terrace_five) - slow_five) < 1e-3

# Thermal wandering of a pinned step: discrete elastic chain against formula
wander = np.sqrt(kT * line / (4 * step_energy))
links = 200
chain = (2 * np.eye(links - 1) - np.eye(links - 1, k=1)
         - np.eye(links - 1, k=-1)) * step_energy / (line / links)
covariance = kT * np.linalg.inv(chain)
assert abs(np.sqrt(covariance[links // 2 - 1, links // 2 - 1])
           / wander - 1) < 1e-8

# Full Gibbs-Thomson law against its linear form, for curvature 0 to 1/rc
bend_values = np.linspace(0, 1, 1001)
full_law = ((1 + supersaturation - (1 + supersaturation) ** bend_values)
            / supersaturation)
linear_error = np.max(np.abs(full_law - (1 - bend_values)))
core_radius = (shear_modulus * (step_height * 1e-9) ** 2
               / (8 * np.pi**2 * surface_energy)) * 1e9
tilt = np.degrees(step_height / gap_nm)

print("EXAMPLE: inputs (assumed round values for GaN)")
print(f"temperature: {temperature:.0f} K")
print(f"supersaturation: {supersaturation:.2f}")
print(f"step energy: {step_energy:.1f} eV/nm")
print(f"step height: {step_height:.2f} nm")
print(f"volume per Ga-N pair: {pair_volume:.4f} nm^3")
print(f"isolated-step speed: {step_speed:.0f} nm/s")
print(f"surface diffusion length: {diffusion_length:.0f} nm")
print(f"shear modulus: {shear_modulus / 1e9:.0f} GPa")
print(f"surface energy: {surface_energy:.1f} J/m^2")
print("EXAMPLE: results of the BCF estimate")
print(f"thermal energy: {kT:.4f} eV")
print(f"driving energy per pair: {drive * 1000:.3f} meV")
print(f"critical radius: {rc:.2f} nm")
print(f"line length: {line:.1f} nm")
print(f"dislocation spacing: {gap_nm:.1f} nm")
print(f"period of one spiral: {terrace_one / step_speed:.2f} s")
print(f"circuit time of the group: "
      f"{(terrace_one + 2 * line) / step_speed:.2f} s")
print(f"rate factor: {factor:.3f}")
print(f"terrace width, one: {terrace_one:.1f} nm")
print(f"terrace width, five: {terrace_five:.1f} nm")
print(f"growth rate, one: {growth_one:.3f} um/h")
print(f"growth rate, five: {growth_five:.3f} um/h")
print("EXAMPLE: neglected effects")
print(f"overlap speed factor, one: {slow_one:.4f}")
print(f"overlap speed factor, five: {slow_five:.4f}")
print(f"rate factor with overlap on outer terraces: {factor * slow_five / slow_one:.3f}")
print(f"rms wandering, pinned step of length L: {wander:.2f} nm")
print(f"rate factor, step energy -20%: {bcf_ratio(5, line / rc / 0.8):.3f}")
print(f"rate factor, step energy +20%: {bcf_ratio(5, line / rc / 1.2):.3f}")
print(f"largest Gibbs-Thomson linear error, straight to critical curvature: {100 * linear_error:.2f} % of v0")
print(f"hollow-core radius from strain: {core_radius:.3f} nm")
print(f"island nucleation barrier: {barrier:.1f} eV = {barrier / kT:.0f} kT")
print(f"misorientation across the row: {tilt:.2f} degrees")
print("all tests passed")
```

Output:

```
SPIRALS (lengths in rc, times in rc/v0)
Archimedean arm spacing: 12.566 rc
accurate arm spacing: 18.985 rc
accurate angular frequency: 0.3310 v0/rc
simulated frequency, one dislocation: 0.3380 v0/rc
same on the coarser grid: 0.3438 v0/rc
FIVE DISLOCATIONS: rate relative to one
L = 2.094 rc: BCF 3.750, refined 4.096, simulated 4.774
L = 6.283 rc: BCF 2.500, refined 3.009, simulated 3.009
L = 9.425 rc: BCF 2.000, refined 2.509, simulated 2.356
L = 2 pi rc, coarser grid, simulated: 3.231
simulated circuit time at L = 2 pi rc: 30.88 rc/v0
simulated added circuit time per length: 2.73 /v0
EXAMPLE: inputs (assumed round values for GaN)
temperature: 1300 K
supersaturation: 0.02
step energy: 1.0 eV/nm
step height: 0.52 nm
volume per Ga-N pair: 0.0228 nm^3
isolated-step speed: 100 nm/s
surface diffusion length: 30 nm
shear modulus: 120 GPa
surface energy: 2.0 J/m^2
EXAMPLE: results of the BCF estimate
thermal energy: 0.1120 eV
driving energy per pair: 2.218 meV
critical radius: 19.76 nm
line length: 124.2 nm
dislocation spacing: 31.0 nm
period of one spiral: 2.48 s
circuit time of the group: 4.97 s
rate factor: 2.500
terrace width, one: 248.4 nm
terrace width, five: 99.3 nm
growth rate, one: 0.754 um/h
growth rate, five: 1.884 um/h
EXAMPLE: neglected effects
overlap speed factor, one: 0.9995
overlap speed factor, five: 0.9297
rate factor with overlap on outer terraces: 2.325
rms wandering, pinned step of length L: 1.86 nm
rate factor, step energy -20%: 2.222
rate factor, step energy +20%: 2.727
largest Gibbs-Thomson linear error, straight to critical curvature: 0.25 % of v0
hollow-core radius from strain: 0.205 nm
island nucleation barrier: 62.1 eV = 554 kT
misorientation across the row: 0.96 degrees
all tests passed
```
